COATES INVERSION OF FIRST-PHOTON PILE-UP

A silicon single-photon detector that records the first event of each laser cycle counts early light in preference to late light. The inversion below recovers the mean number of events in every time bin from such a histogram.

1. STATEMENT

Premises

(P1) A measurement consists of N cycles, each started by a synchronised laser pulse. The observation window of a cycle is divided into m consecutive bins, numbered 1 to m in order of time, without gaps or overlaps. Their widths may differ.

(P2) A detectable event is one that would trigger the detector if it were armed. Such events come from reflected laser light, ambient light or dark generation. Within a cycle they form a Poisson process of rate r(t). The rate r(t) is the same in every cycle, and different cycles are independent.

(P3) The detector is armed at the start of every window. It records the bin of the first detectable event and then records nothing more until the next window starts. A record in one cycle does not alter the events of later cycles.

Notation

λᵢ is the integral of r(t) over bin i, that is, the mean number of detectable events in bin i per cycle. Detection efficiency is contained in r(t), so λᵢ counts detectable events and not incident photons.

hᵢ is the number of cycles whose recorded event lies in bin i.

h₀ = N − (h₁ + … + hₘ) is the number of cycles without a record.

Nᵢ = N − (h₁ + … + hᵢ₋₁) is the number of cycles in which the detector is still armed when bin i begins. Hence N₁ = N, Nᵢ₊₁ = Nᵢ − hᵢ and Nₘ₊₁ = h₀.

Λᵢ = λ₁ + … + λᵢ₋₁ is the mean number of detectable events before bin i, with Λ₁ = 0.

A hat marks an estimate, and ln is the natural logarithm.

Result

Let each λᵢ be free to take any value from 0 upwards, independently of the others. If at least one cycle has no record (h₀ ≥ 1), the likelihood has one maximum, at

λ̂ᵢ = −ln(1 − hᵢ/Nᵢ) = ln(Nᵢ/Nᵢ₊₁), i = 1, …, m.   (1)

If h₀ = 0, no finite set of means maximises the likelihood.

2. PROOF

Step 1: probability of each record

Numbers of Poisson events in disjoint intervals are independent, and an interval of mean λ is empty with probability exp(−λ). The record falls in bin i when bins 1 to i−1 are empty and bin i holds at least one event. Therefore

pᵢ = exp(−Λᵢ) [1 − exp(−λᵢ)].   (2)

A cycle has no record when all bins are empty:

p₀ = exp(−Λₘ₊₁).   (3)

The density of the first event gives the same result. With R(t) the integral of r from the start of the window to t, this density is r(t) exp(−R(t)), which is the derivative of −exp(−R(t)). Integrated over bin i it gives exp(−Λᵢ) − exp(−Λᵢ₊₁), which equals (2) because Λᵢ₊₁ = Λᵢ + λᵢ. The shape of r(t) inside a bin has dropped out. In this form the sum p₁ + … + pₘ telescopes to 1 − exp(−Λₘ₊₁), so that adding p₀ gives 1.

Step 2: likelihood

The cycles are independent and share the same probabilities, so the counts are multinomial. Up to a constant C that does not depend on the means,

ln L = C + h₀ ln p₀ + h₁ ln p₁ + … + hₘ ln pₘ.   (4)

A term with hᵢ = 0 is zero, also at λᵢ = 0.

Step 3: separation into bins

Insert (2) and (3) into (4) and collect everything that contains one particular λᵢ.

• A record in bin i contributes ln[1 − exp(−λᵢ)]. There are hᵢ such records.
• A record in a later bin contributes −λᵢ, because its probability contains the factor exp(−λᵢ).
• A cycle without a record also contributes −λᵢ.
• A record in an earlier bin contributes nothing.

The second and third groups together are the cycles that passed bin i without a record. Their number is Nᵢ − hᵢ = Nᵢ₊₁. Hence ln L is C plus the sum over i of

fᵢ(λᵢ) = hᵢ ln[1 − exp(−λᵢ)] − Nᵢ₊₁ λᵢ.   (5)

Each fᵢ contains one mean. Since the means vary independently, ln L is largest when every fᵢ is largest.

Step 4: maximum in one bin

Let h₀ ≥ 1. Then Nᵢ₊₁ ≥ h₀ ≥ 1 for every i.

For hᵢ > 0 the first derivative of (5) is

fᵢ′ = hᵢ/[exp(λᵢ) − 1] − Nᵢ₊₁.   (6)

It vanishes when exp(λᵢ) = 1 + hᵢ/Nᵢ₊₁ = Nᵢ/Nᵢ₊₁, which is (1). The second derivative,

fᵢ″ = −hᵢ exp(λᵢ)/[exp(λᵢ) − 1]²,   (7)

is negative for every λᵢ > 0. So fᵢ is strictly concave and the stationary point is its one maximum.

For hᵢ = 0 equation (5) reduces to −Nᵢ₊₁ λᵢ, which is largest at λᵢ = 0. Formula (1) gives the same value, because ln 1 = 0.

Step 5: no silent cycle

Let h₀ = 0 and let k be the last bin with a nonzero count. Then Nₖ₊₁ = 0 and fₖ = hₖ ln[1 − exp(−λₖ)]. This function rises with λₖ throughout and approaches zero as λₖ → ∞ without reaching it, so there is no finite maximum. For bins before k, Nᵢ₊₁ is still positive and (1) continues to maximise fᵢ. For bins after k, both coefficients in (5) are zero and the data do not determine λᵢ. This completes the proof.

3. CONSEQUENCES

The consequences in this section take h₀ ≥ 1 wherever a finite estimate is used.

Sum rule and merging of bins

By (1) the estimates add up by telescoping:

Λ̂ᵢ = λ̂₁ + … + λ̂ᵢ₋₁ = ln(N/Nᵢ).   (8)

If neighbouring bins i and i+1 are merged before the inversion, the estimate for the merged bin is ln(Nᵢ/Nᵢ₊₂). This equals λ̂ᵢ + λ̂ᵢ₊₁. Inverting and then adding therefore gives the same result as adding and then inverting, and a long stretch of background may be treated as one bin.

Two corrections to the raw histogram

With x = hᵢ/Nᵢ and hᵢ > 0, equation (1) can be written as

λ̂ᵢ = (hᵢ/N) × (N/Nᵢ) × [−ln(1 − x)/x].   (9)

The factor N/Nᵢ = exp(Λ̂ᵢ) corrects for cycles in which an earlier event had already used the detector. The bracket has the series 1 + x/2 + x²/3 + … for 0 < x < 1 and corrects for several events within the same bin. Neither factor is below 1, so the raw ratio hᵢ/N never exceeds λ̂ᵢ.

A target hidden in the raw histogram

Let bin i contain background of mean b > 0, and let the next bin contain the same background plus a target return of mean s > 0. By (2) the expected raw count in the target bin is the larger of the two when

exp(−b) [1 − exp(−b − s)] > 1 − exp(−b).

Multiplication by exp(b) and rearrangement give exp(−b − s) < 2 − exp(b). For b < ln 2 the right side is positive. Taking logarithms, and using 2 exp(b) − exp(2b) = 1 − [exp(b) − 1]², turns the condition into

s > −ln(1 − [exp(b) − 1]²).   (10)

A weaker return produces no rise in the expected raw counts, although the mean in its bin is higher. For b ≥ ln 2 the condition cannot be met by any finite s. The common factor exp(−Λᵢ) has cancelled, so an earlier reflection lowers both expected counts in the same proportion and leaves this threshold unchanged.

Statistical uncertainty

Let the number of bins be fixed and let every λᵢ be positive and finite. The mixed second derivatives of ln L vanish, because each term (5) contains one mean. By (2) the expected count is N exp(−Λᵢ)[1 − exp(−λᵢ)]. Inserting it into the negative of (7) gives the Fisher information for λᵢ:

Jᵢ = N exp(−Λᵢ)/[exp(λᵢ) − 1].   (11)

The standard limit theorem for maximum-likelihood estimates applies to this smooth multinomial model with positive probabilities. For N → ∞ the errors, multiplied by √N, become jointly normal and independent between bins. The corresponding large-N variance of λ̂ᵢ is

Vᵢ = 1/Jᵢ = exp(Λᵢ) [exp(λᵢ) − 1]/N.   (12)

Replacing the means by their estimates, with exp(Λ̂ᵢ) = N/Nᵢ and exp(λ̂ᵢ) − 1 = hᵢ/Nᵢ₊₁, gives

V̂ᵢ = hᵢ/(Nᵢ Nᵢ₊₁).   (13)

Equation (12) refers to the limiting distribution. At finite N all cycles can have their record in the same bin i, with probability pᵢᴺ > 0. The estimate for that bin is then infinite if the limiting value is assigned to it, so its ordinary expectation is not finite. The probability of h₀ = 0 is (1 − p₀)ᴺ, which tends to zero as N grows.

Price of an early reflection

Suppose that bin 1 receives the cover-glass reflection. For every later bin, Λᵢ contains λ₁, and (12) contains the factor exp(λ₁). Compared with a cycle that has no events in bin 1 and the same means elsewhere, the variance of each later estimate is larger by this factor. Since the variance is proportional to 1/N, the same precision needs exp(λ₁) times as many cycles. The inversion removes the systematic loss of late counts, but it does not restore the information in cycles that ended early.

4. ILLUSTRATION: COVER GLASS BEFORE A WEAK DISTANT TARGET

Model and readings

A model depth pixel views a distant target through a cover glass. Source and pixel are taken to be at the same place, the pulse leaves at time zero, and light travels at the vacuum speed c along the whole path. The following readings are made up for the example, with N = 1000000 cycles:

Bin 1, glass: 0 to 1 ns, h₁ = 600000
Bin 2, gap: 1 to 40 ns, h₂ = 41000
Bin 3, target: 40 to 41 ns, h₃ = 4600

The model assumes that all events from the glass reflection fall in bin 1 and all events from the target return in bin 3. Ambient light and dark generation are assumed to have a constant combined rate over bins 2 and 3.

A return delay between the edges of bin 3 corresponds to a target distance between ct/2 at its start and ct/2 at its end, that is, between 6.00 m and 6.15 m.

Inversion

The numbers of armed cycles follow by subtraction:

N₂ = 1000000 − 600000 = 400000
N₃ = 400000 − 41000 = 359000
N₄ = h₀ = 359000 − 4600 = 354400

Since h₀ ≥ 1, equation (1) gives finite means for all three bins:

λ̂₁ = ln(N₁/N₂) = 0.9163
λ̂₂ = ln(N₂/N₃) = 0.1081
λ̂₃ = ln(N₃/N₄) = 0.01290

For the target bin the raw ratio is h₃/N = 0.004600. In (9) the correction for earlier events is N/N₃ = 2.786, and the correction for several events within the bin is 1.006. The first correction is the larger one here.

Removal of the background

Let ρ be the width of bin 3 divided by the width of bin 2, ρ = 0.02564. The constant background rate gives bin 3 a background mean of ρλ₂, so λ₃ = ρλ₂ + s, where s ≥ 0 is the mean target return per cycle. The map from (λ₂, λ₃) to (λ₂, s) is one-to-one. The maximum found above therefore remains the maximum in the new variables, provided that it gives s ≥ 0:

ŝ = λ̂₃ − ρλ̂₂ = 0.01290 − 0.00277 = 0.01012.

This value is positive, as required. The glass reflection bin has a mean 91 times as large as the target return.

The same subtraction on the raw histogram would give

(h₃ − ρh₂)/N = 0.00355,

which is too small by a factor of 2.85 relative to ŝ.

Uncertainty

The estimates in bins 2 and 3 have independent errors in the large-N limit, so their variances add with the squared coefficients of ŝ. With (13),

σ̂ = √(V̂₃ + ρ²V̂₂) = √[h₃/(N₃N₄) + ρ²h₂/(N₂N₃)] = 0.00019.

The recovered target return is thus 0.01012 ± 0.00019 detectable events per cycle, where the second number is one estimated standard error.

Both variances contain the factor exp(λ₁), estimated by N/N₂ = 2.50. In this model the cover-glass bin therefore raises the number of cycles needed for a given standard error of the target return by a factor of 2.50, compared with the same scene without events in bin 1.